# A Moiré Period Does Not Prove That Atoms Have Rippled

A thin crystalline film lies on a substrate with a slightly smaller lattice. An electron micrograph taken through both shows regular stripes about ten atomic rows or more apart, far wider than either lattice spacing. Have the atoms moved into long waves, or has the picture combined two undistorted lattices?

The first reading has good physics behind it. Film atoms feel a force that depends on where they sit above the substrate. That force varies slowly along the interface, so a deformable film should ripple, and its ripples can have the spacing of the stripes. The faulty step is the reverse inference, from the spacing to the ripple. Two perfectly rigid lattices give the same spacing.

## The period of two rigid rows

Consider atomic rows at $x=ma$ in the substrate and $x=nb$ in the film, with $m,n$ integers and $b>a$. Call the offset of a film row from the substrate lattice, counted modulo $a$, its registry. Write

$$nb=na+n(b-a).$$

The point $na$ is a substrate site, so the registry is $n(b-a)$ modulo $a$. Since $n=x/b$ at a film row, it equals $x(b-a)/b$ modulo $a$. It repeats when $x$ grows by a distance $D$ for which $D(b-a)/b=a$:

$$D=\frac{ab}{b-a},\qquad \frac1D=\frac1a-\frac1b .$$

With $G_1=2\pi/a$, $G_2=2\pi/b$ and $K=2\pi/D$, this reads $K=G_1-G_2$. No atom has left its site. If $D/b$ is an integer, $D$ is a true common period of the two rows; otherwise it is the period of the registry. As $b\to a$, $D$ grows without limit and the stripes disappear.

For numbers, take an InP film with a lattice parameter of roughly 0.59 nm on a cubic (001) substrate whose lattice is 4% smaller, roughly the case of InP on GaAs. Interface rows are spaced by the lattice parameter divided by $\sqrt2$, so $b=0.4172$ nm and $a=b/1.04=0.4011$ nm. Since $(b-a)/a=0.04$,

$$D=\frac{b}{0.04}=\frac{0.4172\ \text{nm}}{0.04}=10.43\ \text{nm}=1.043\times10^{-8}\ \text{m}.$$

The inputs justify only "about 10 nm"; further digits serve for comparisons within the model.

## Why the picture shows it

Adding two rigid densities gives Fourier components at multiples of $G_1$ and of $G_2$, and none at $K$. The stripe component appears when the picture multiplies the patterns or squares a sum of waves.

Let the layers have absorbing line patterns $A_1$ and $A_2$. The light passed by both is

$$(1-A_1)(1-A_2)=1-A_1-A_2+A_1A_2 .$$

If $A_1$ contains $c_1e^{iG_1x}$ and $A_2$ contains $c_2e^{-iG_2x}$, the last term contains $c_1c_2e^{iKx}$. For Gaussian lines with an rms width of 0.15 row spacing, $c_1c_2=0.0582$.

In an electron microscope, two selected beams with real amplitudes $A$ and $B$ interfere:

$$|Ae^{iG_1x}+Be^{iG_2x}|^2=A^2+B^2+2AB\cos Kx .$$

The cross terms $AB(e^{iKx}+e^{-iKx})$ give the cosine.

Fringes of bulk zinc-blende crystals can be formed with 220 planes, which lie at half the interface row spacing. Both wavenumbers then double, and so does their difference. The fringe spacing is $D/2=5.215$ nm, although the registry of the interface rows still has period $D$.

## What relaxation does to the period

Now let the film deform. As a model, join its rows by springs of stiffness $k$ and place them in a rigid substrate potential of depth $V$:

$$E=\sum_n\left[\frac k2(x_{n+1}-x_n-b)^2+\frac V2\left(1-\cos\frac{2\pi x_n}{a}\right)\right].$$

Put $x_n=nb+u_n$ and hold the mean spacing at $b$. Setting $\partial E/\partial u_n=0$ gives

$$k(u_{n+1}+u_{n-1}-2u_n)=\frac{\pi V}{a}\sin\frac{2\pi(nb+u_n)}{a}.$$

Because $b/a=1+b/D$, the phase $2\pi nb/a$ equals $2\pi n+Knb$, and the $2\pi n$ drops out of the sine. The force on the undisplaced rows is therefore periodic with $D$. A relaxed state that follows the registry inherits this period.

For weak coupling, $2\pi|u_n|/a\ll1$, neglect $u_n$ inside the sine and try $u_n=-U\sin(Knb)$. The identity $\sin(\theta+\delta)+\sin(\theta-\delta)-2\sin\theta=-4\sin^2(\delta/2)\sin\theta$, with $\delta=Kb$, turns the left side into $4kU\sin^2(Kb/2)\sin(Knb)$. Hence, since $Kb/2=\pi b/D$,

$$U=\frac{\pi V}{4ak\sin^2(\pi b/D)} .$$

The minus sign in $u_n$ means that a row just to the right of a potential minimum moves left, towards it. As long as the mean spacing is held at $b$, softer springs or a deeper potential change $U$, but not $D$.

A stronger case uses the round values $k=40$ N/m and $V=0.20$ eV, which are not fitted to InP. The dimensionless coupling is

$$\kappa=\frac{2\pi^2V}{ka^2}=\frac{2\pi^2(0.20)(1.602\times10^{-19}\ \text{J})}{(40\ \text{N/m})(0.4011\times10^{-9}\ \text{m})^2}=0.098 .$$

In terms of $\kappa$ the weak-coupling amplitude is $U=a\kappa/[8\pi\sin^2(\pi b/D)]$, here 0.10 nm. Then $2\pi U/a\approx1.6$, which is not small, so the full equation must be solved numerically. On a closed ring of 500 film rows and 520 substrate rows, the largest displacement is 0.068 nm. Film spacings range from 0.404 nm, near the substrate value, to 0.441 nm where the registry slips quickly. There are 25 film rows to 26 substrate rows in each $D$, so the registry slips by one substrate spacing per period. The mean spacing is imposed here. If it were free, this chain would lower its energy from 0.070 to 0.032 eV per row by shrinking to the substrate spacing, and the stripes would vanish.

This film is strongly rippled, yet a picture formed with lines at the full row spacing has the same period as the rigid one:

| Film | Stripe period | Coefficient at $K$ |
|---|---:|---:|
| rigid | 10.430 nm | 0.0582 |
| relaxed | 10.430 nm | 0.0454 |

The lower coefficient does not settle the matter either, because $c_1c_2$ also depends on the width of the lines.

Fringes formed with 220 planes need more care. If only the beams $2G_1$ and $2G_2$ are selected, the spacing stays $D/2$. A rippled film also scatters into beams at $2G_2\pm K$, as shown below. If these pass too, the beam $2G_2+K$ interferes with the substrate beam $2G_1=2G_2+2K$ and adds a component of period $D$. This beam lies midway between $2G_2$ and $2G_1$, so a single aperture that passes both passes it too. In the strongly relaxed chain it is much stronger than $2G_2$ (intensities 0.46 and 0.04, given below). With a substrate beam as strong as that of a rigid film, the component of period $D$ then outweighs the one of period $D/2$, and the visible spacing doubles. The beams $2G_2\pm K$ also interfere with $2G_2$, but for a small sinusoidal ripple these two contributions nearly cancel, because the ripple changes only the phase of the film wave. Rigid layers can add the same component through beams with the row wavenumbers $G_1$ and $G_2$. Whole unit cells of zinc blende give no such beams, but incomplete cells at an interface or surface can, so the component alone does not prove a ripple.

## What a changed period does show

The comparison held both mean spacings fixed. If the mean film spacing changes from $b$ to $b(1+\varepsilon)$, the period changes. Differentiation gives

$$\frac{dD}{db}=\frac{a(b-a)-ab}{(b-a)^2}=-\frac{a^2}{(b-a)^2}.$$

Multiplying by $\delta b=\varepsilon b$ and dividing by $D=ab/(b-a)$,

$$\frac{\delta D}{D}\approx-\frac{\varepsilon a}{b-a}.$$

Here $a/(b-a)=25$, so the stripes magnify a small mean strain 25 times. Putting 501 film rows on the same length gives $\varepsilon=-0.200\%$. The linear estimate is $+4.99\%$; the full formula gives $+5.26\%$, or $D=10.98$ nm. The film rows in this example are still evenly spaced. Without a twist, and with the same planes and beams forming the picture, such a small shift of the period reveals a changed mean spacing, not a ripple.

A twist $\theta$ also changes the period. The difference of the two wavevectors has squared length

$$K^2=G_1^2+G_2^2-2G_1G_2\cos\theta=(G_1-G_2)^2+4G_1G_2\sin^2\frac\theta2,$$

and $D=2\pi/K$ becomes

$$D=\frac{ab}{\sqrt{(b-a)^2+4ab\sin^2(\theta/2)}} .$$

A twist of $1^\circ$ reduces $D$ to 9.53 nm and turns the normal of the stripes by $23.5^\circ$, again with both lattices rigid.

## Evidence that can distinguish them

A ripple is a displacement of atoms from a regular lattice, so the test should respond to displacement. For single scattering by $N$ film rows, define the amplitude per row

$$F(q)=\frac1N\sum_n e^{-iqx_n}.$$

Rigid film rows give spots at $q=hG_2$, with $h$ an integer, and the rigid substrate gives spots at multiples of $G_1$. For a rippled film, insert $x_n=nb-U\sin(Knb)$ and use $e^{iz\sin\theta}=\sum_mJ_m(z)e^{im\theta}$, where $J_m$ are Bessel functions:

$$F(q)=\sum_mJ_m(qU)\,\frac1N\sum_ne^{-i(q-mK)nb}.$$

The inner sum adds in phase when $q-mK=hG_2$. New spots, called satellites, therefore appear at $q=hG_2+mK$ with amplitude $J_m(qU)$. (When $D/b=25$, orders differing by 25 share a spot, but their contributions are negligible for the small ripple used here.)

One satellite is useless as evidence: for $m=h$, $q=h(G_2+K)=hG_1$, where the rigid substrate already scatters. The spots at $2G_2\pm K$ avoid this coincidence.

Take a ripple of only $U=0.010$ nm. At $2G_2-K$, $q=29.52$ nm$^{-1}$ and $qU=0.295$. Since $J_1(z)\approx z/2$ for small $z$, the intensity is about $(0.295/2)^2=0.022$; the full Bessel function gives 0.0213. The unit is the intensity of all film rows scattering in phase. Rigid rows give zero there.

For the strongly relaxed chain, the intensities at $2G_2-K$, $2G_2$ and $2G_2+K$ are 0.21, 0.04 and 0.46. The satellites outshine the original film spot. Their inequality shows that the ripple is not a pure sine: a sine of amplitude 0.068 nm would have $qU=2.0$ and 2.1 at the two satellites, close to the maximum of $J_1$, and nearly equal intensities.

## Limits of the diffraction test

Electrons can scatter twice. Represent the 220 planes of two rigid layers by phase gratings $e^{i\sigma\cos2G_1x}$ and $e^{i\sigma\cos2G_2x}$. Second order from the film and minus first order from the substrate combine to $4G_2-2G_1=2G_2-2K$. The amplitude there has magnitude $J_2(\sigma)J_1(\sigma)$, against $J_1(\sigma)J_0(\sigma)$ at $2G_2$, so the intensity ratio is $[J_2(\sigma)/J_0(\sigma)]^2$. It is $1.6\times10^{-6}$ for $\sigma=0.1$ but 0.0225 for $\sigma=1$. A spot at $2G_2-2K$ may thus come from rigid layers. These two gratings give nothing at $2G_2\pm K$. But if beams with the row wavenumbers $G_1$ and $G_2$ are also excited, one from each layer, they combine to $G_1+G_2=2G_2+K$. That spot can then come from rigid layers too, and so can $2G_2-K=3G_2-G_1$ in higher order, so every satellite in a real crystal needs its own check.

Thermal motion gives diffuse scattering, not a sharp satellite. For independent Gaussian displacements of rms size $s$, the average of $e^{-iq(u_n-u_m)}$ is $e^{-q^2s^2}$ for different rows and 1 for the same row. Where the rigid sum vanishes, the mean intensity is therefore $(1-e^{-q^2s^2})/N$. With a rough $s=0.01$ nm and $N=500$, this is a diffuse background of $1.7\times10^{-4}$, far below 0.0213. Correlated vibrations gather the diffuse scattering near the main spots and can raise it there, so a weak satellite must also be recognised by its sharpness.

Depth matters more. In an isotropic elastic film under plane strain, the stress function $f(z)\cos Kx$ obeys $(d^2/dz^2-K^2)^2f=0$. Its solutions that decay away from the interface are $(A+Bz)e^{-Kz}$. In this isotropic model the decay length is $1/K=1.66$ nm, and at 10 nm the factor $e^{-Kz}$ is 0.0024, or 0.017 when multiplied by $1+Kz$. In a film much thicker than $1/K$, satellites therefore come mainly from layers near the interface, and added thickness dilutes them relative to the main spot. In a film no thicker than a few times $1/K$, the ripple can reach the free surface, and the decaying solutions alone do not describe it.

## The model beside a real film

The 4% misfit is of the right size for InP on GaAs; room-temperature lattice parameters of 0.5869 and 0.5653 nm give 3.8% and $D=10.9$ nm. Either value of $D$ assumes a film whose mean lattice has fully relaxed. Residual strain breaks that assumption: 0.2% compression lengthens $D$ by about 5%. Cooling by 500 K, with rough expansion coefficients of $5\times10^{-6}$ K$^{-1}$ for the film and $6\times10^{-6}$ K$^{-1}$ for the substrate and both free to contract, shortens it by 1.5%. If the film is instead bonded so firmly that it contracts with a thick substrate, both spacings and $D$ shrink by only 0.3%. A real film can relax through misfit dislocations, which need not be evenly spaced. An ideal array whose Burgers vector is one row spacing along $x$ has period $D$; dislocations with half that component need a mean spacing of $D/2$. The chain also leaves out substrate deformation and the second in-plane direction, so its displacements illustrate relaxation and do not predict those of InP.

Once the planes and beams that form the stripes are known, and it is settled whether 220 stripes show the period $D$ or $D/2$, a measured stripe spacing therefore fixes a combination of mean misfit and twist. A claim of ripples needs measured displacements, or satellites for which other causes have been excluded. Multiple scattering is one such cause. Another is a composition or site occupancy that varies with period $D$, which gives satellites even when no atom is displaced. The numerical output gives the remaining values for this example.

## Computed results

```
film lattice parameter (rough): 0.59 nm
misfit (rough): 4.0 %
substrate row spacing a: 0.4011 nm
film row spacing b: 0.4172 nm
film rows per moire period: 25.00
ring length: 208.60 nm; moire periods: 20
D from formula: 10.430 nm = 1.0430e-08 m
D from rigid picture: 10.430 nm
D from relaxed picture: 10.430 nm
fringe spacing, half-row planes: 5.215 nm
moire coefficient, rigid product: 0.0582
moire coefficient, relaxed product: 0.0454
rigid sum, below 1e-11: True
chain stiffness: 40.0 N/m
well depth: 0.20 eV
coupling kappa: 0.0983
largest relaxed displacement: 0.0681 nm
relaxed spacing, smallest: 0.4044 nm
relaxed spacing, largest: 0.4415 nm
weak-coupling kappa: 1.0e-04; ripple U: 1.016e-04 nm
Film intensity / (rows squared), relaxed chain:
  2G2-2K: 0.1234
  2G2-K: 0.2119
  2G2: 0.0373
  2G2+K: 0.4649
  2G1: 0.1127
chosen sinusoidal ripple U: 0.010 nm
q at 2G2-K: 29.519 1/nm; qU: 0.2952
its intensity at 2G2-K: 0.0213
mean film strain, 501 rows: -0.200 %
D with this strain: 10.979 nm
change of D: 5.26 %
change of D, linear: 4.99 %
twist: 1.0 deg; D: 9.529 nm
turn of fringe normal: 23.5 deg
expansion, film (rough): 5e-06 1/K
expansion, substrate (rough): 6e-06 1/K
cooling: 500 K; D: 10.270 nm
change of D on cooling: -1.53 %
thermal rms displacement (rough): 0.010 nm
thermal intensity factor at 2G2: 0.9133
thermal background at 2G2-K: 1.67e-04
double scattering, phase 0.1 rad:
  intensity (2G2-2K)/(2G2): 1.57e-06
double scattering, phase 1.0 rad:
  intensity (2G2-2K)/(2G2): 2.25e-02
ripple decay length 1/K: 1.660 nm
exp(-Kz) at z = 10 nm: 2.42e-03
(1+Kz)exp(-Kz) there: 1.70e-02
```
